# Peak reflectance of a quarter-wave stack

**Problem.** A substrate of refractive index $n_s$ carries $N$ pairs of lossless layers with indices $n_H>n_L$. In each pair the high-index layer faces the ambient, whose index is $n_0$, and each layer is a quarter wave thick at the vacuum wavelength $\lambda_0$. Derive the reflectance at $\lambda_0$ for normal incidence, give conditions under which it is a maximum, and find the number of pairs needed for a prescribed reflectance. Evaluate the results for a model of an HfO₂/SiO₂ mirror on fused silica at 248 nm.

## 1. Premises and conventions

**P1 (geometry).** The interfaces are parallel planes of unlimited extent, normal to the $z$ axis, which points from the ambient into the substrate. Ambient and substrate are half-spaces. Between them lie $m$ layers, numbered $j=1,\dots,m$ from the ambient side, with indices $n_j$ and thicknesses $d_j$. The front of a layer is the side toward the ambient, and the back is the side toward the substrate.

**P2 (media).** Each medium is linear, homogeneous, isotropic and nonmagnetic, with a real, positive refractive index. There are no free charges or currents, either in the media or on the interfaces.

**P3 (illumination).** A monochromatic plane wave of angular frequency $\omega$ and vacuum wavelength $\lambda$ arrives from the ambient at normal incidence. All partial waves add coherently. No wave arrives from the depth of the substrate.

**P4 (design).** There are $m=2N$ layers. The odd-numbered ones have index $n_H$ and thickness $d_H$, the even-numbered ones have index $n_L<n_H$ and thickness $d_L$, and

$$n_Hd_H=n_Ld_L=\frac{\lambda_0}{4}. \tag{1}$$

The sequence is thus ambient, $(HL)^N$, substrate, with a low-index layer touching the substrate. We write $\rho=n_H/n_L>1$.

Physical fields are the real parts of complex amplitudes multiplied by $e^{-i\omega t}$. The vacuum wavenumber is $k_0=\omega/c=2\pi/\lambda$, and the vacuum impedance is $Z_0=\mu_0c$. The electric field is taken along $x$ and the magnetic field along $y$. Since the structure is symmetric under rotation about $z$, this choice does not affect the reflectance. The magnetic amplitude $H$ is scaled to $h=Z_0H$, so that $h$ has the unit of $E$. Admittances are ratios $h/E$, which means that they are given in units of $1/Z_0$. Reflection coefficients are ratios of the $x$ components of the reflected and incident electric fields.

Sections 2 to 4 use P1 to P3 and hold for any layer sequence. The design P4 enters in Section 5.

## 2. Fields and energy flux in one medium

For amplitudes $E(z)$ and $H(z)$ in a medium of index $n$, Faraday's law $\nabla\times\mathbf E=i\omega\mu_0\mathbf H$ and the Ampère–Maxwell law $\nabla\times\mathbf H=-i\omega\varepsilon_0n^2\mathbf E$ each have a single component:

$$\frac{dE}{dz}=i\omega\mu_0H,\qquad -\frac{dH}{dz}=-i\omega\varepsilon_0n^2E .$$

The two divergence equations are satisfied because the fields are transverse and do not depend on $x$ or $y$. With $\omega\mu_0=k_0Z_0$ and $\omega\varepsilon_0Z_0=k_0$ the curl equations become

$$\frac{dE}{dz}=ik_0h,\qquad \frac{dh}{dz}=ik_0n^2E. \tag{2}$$

Differentiating the first and inserting the second gives $d^2E/dz^2=-k_0^2n^2E$. Its general solution, together with the $h$ that follows from the first of equations (2), is

$$E=a\,e^{ik_0nz}+b\,e^{-ik_0nz},\qquad h=n\left(a\,e^{ik_0nz}-b\,e^{-ik_0nz}\right). \tag{3}$$

With the chosen time factor, $a$ is the amplitude of the wave running toward the substrate and $b$ that of the wave running toward the ambient. A single forward wave has $h/E=n$, so the admittance of a medium equals its index.

The time-averaged Poynting flux along $z$ is $S=\tfrac12\operatorname{Re}(EH^*)$. When (3) is inserted, the two cross terms form a complex number minus its conjugate, which has no real part. Hence

$$S=\frac{\operatorname{Re}(Eh^*)}{2Z_0}=\frac{n}{2Z_0}\left(|a|^2-|b|^2\right). \tag{4}$$

The flux is independent of $z$ within a medium, and it is the difference of the fluxes of the two waves taken separately.

At an interface the tangential electric field is continuous. The tangential magnetic field is continuous as well, because P2 excludes surface currents. Both fields are tangential here, so $E$ and $h$ are continuous, and $S$ has the same value in the ambient, in each layer and in the substrate.

## 3. The characteristic matrix of a layer

Consider a layer of index $n$ and thickness $d$. Put the origin at its back, so that its front lies at $z=-d$, and define the phase thickness

$$\delta=k_0nd=\frac{2\pi nd}{\lambda}. \tag{5}$$

At the back, (3) gives $E_b=a+b$ and $h_b=n(a-b)$. Solving for the wave amplitudes,

$$a=\frac12\left(E_b+\frac{h_b}{n}\right),\qquad b=\frac12\left(E_b-\frac{h_b}{n}\right).$$

At the front, (3) then gives

$$E_f=a\,e^{-i\delta}+b\,e^{i\delta}=E_b\cos\delta-\frac{i}{n}\,h_b\sin\delta ,$$

$$h_f=n\left(a\,e^{-i\delta}-b\,e^{i\delta}\right)=-in\,E_b\sin\delta+h_b\cos\delta .$$

These two relations define the characteristic matrix $M$, which carries the fields from the back of the layer to its front:

$$\begin{pmatrix}E_f\\ h_f\end{pmatrix}=M\begin{pmatrix}E_b\\ h_b\end{pmatrix},\qquad M=\begin{pmatrix}\cos\delta&-\dfrac{i}{n}\sin\delta\\ -in\sin\delta&\cos\delta\end{pmatrix}. \tag{6}$$

By continuity, the fields at the back of layer $j$ are those at the front of layer $j+1$. The matrix of the whole stack is therefore the product $M_1M_2\cdots M_m$, with the layer next to the ambient on the left.

## 4. Reflectance in terms of the input admittance

By P3 the substrate holds a forward wave and no backward wave. If $E_t$ is its amplitude at the substrate surface, the fields there are $E=E_t$ and $h=n_sE_t$. The fields at the front of the stack are then $E=BE_t$ and $h=CE_t$, where

$$\begin{pmatrix}B\\ C\end{pmatrix}=M_1M_2\cdots M_m\begin{pmatrix}1\\ n_s\end{pmatrix}. \tag{7}$$

The amplitude $E_t$ is not zero, for otherwise both fields would vanish at the front, and with them the incident wave. Equating the flux (4) at the front of the stack to the flux in the substrate and dividing by $|E_t|^2$ gives

$$\operatorname{Re}(BC^*)=n_s>0. \tag{8}$$

In particular $B\neq0$, and the input admittance $Y=C/B$ is finite. For a bare substrate $Y=n_s$.

In the ambient let the incident and reflected amplitudes at the front surface be $E_i$ and $rE_i$, and write $E_t=tE_i$. Continuity of $E$ and of $h$ requires

$$1+r=Bt,\qquad n_0(1-r)=Ct .$$

Multiplying the first equation by $n_0$ and adding the second gives $2n_0=(n_0B+C)\,t$. Subtracting the second instead gives $2n_0r=(n_0B-C)\,t$. Therefore

$$t=\frac{2n_0}{n_0B+C},\qquad r=\frac{n_0B-C}{n_0B+C}=\frac{n_0-Y}{n_0+Y}. \tag{9}$$

The reflectance $R$ and the transmittance $T$ are the reflected and transmitted fluxes divided by the incident flux. According to (4) each of these fluxes carries the index of its own medium, so

$$R=|r|^2=\left|\frac{n_0-Y}{n_0+Y}\right|^2,\qquad T=\frac{n_s}{n_0}|t|^2=\frac{4n_0n_s}{|n_0B+C|^2}. \tag{10}$$

From (8) we have $|n_0B+C|^2-|n_0B-C|^2=4n_0\operatorname{Re}(BC^*)=4n_0n_s$. This shows that the denominators in (9) do not vanish, and division by $|n_0B+C|^2$ gives $R+T=1$. The problem is now reduced to finding $Y$.

## 5. The stack at the design wavelength

At $\lambda=\lambda_0$, equations (1) and (5) give $\delta=\pi/2$ in each layer. Then $\cos\delta=0$ and $\sin\delta=1$, and the matrix (6) has a vanishing diagonal. The matrix of one pair, with the high-index layer in front, is

$$M_HM_L=\begin{pmatrix}0&-i/n_H\\ -in_H&0\end{pmatrix}\begin{pmatrix}0&-i/n_L\\ -in_L&0\end{pmatrix}=\begin{pmatrix}-1/\rho&0\\ 0&-\rho\end{pmatrix}. \tag{11}$$

The $N$th power of a diagonal matrix is found by raising each diagonal element to that power. Equation (7) therefore gives

$$B=(-1)^N\rho^{-N},\qquad C=(-1)^Nn_s\,\rho^{N}.$$

The product $BC^*$ equals $n_s$, as (8) demands. In the quotient $C/B$ the signs cancel, and the input admittance of the stack of $N$ pairs is real and positive:

$$\boxed{Y_N=n_s\left(\frac{n_H}{n_L}\right)^{2N}} \tag{12}$$

The same result can be built up layer by layer. For $\delta=\pi/2$, equation (6) reads $E_f=-ih_b/n$ and $h_f=-inE_b$, so a quarter-wave layer changes the admittance $Y_b=h_b/E_b$ behind it into

$$Y_f=\frac{h_f}{E_f}=\frac{n^2}{Y_b}. \tag{13}$$

The low-index layer on the substrate turns $n_s$ into $n_L^2/n_s$. The high-index layer in front of it turns this into $n_H^2n_s/n_L^2=\rho^2n_s$. Each further pair multiplies the admittance by $\rho^2$, which reproduces (12) by induction.

Inserting (12) into (10) gives the reflectance at the design wavelength, valid under P1 to P4:

$$\boxed{R_N=\left(\frac{n_0-Y_N}{n_0+Y_N}\right)^2=\left[\frac{n_0-n_s(n_H/n_L)^{2N}}{n_0+n_s(n_H/n_L)^{2N}}\right]^2} \tag{14}$$

For the next section it is useful to write $Y_N/n_0=e^{2u_N}$. Since $(e^{2u}-1)/(e^{2u}+1)=\tanh u$, equations (9) and (14) become

$$r=-\tanh u_N,\qquad R_N=\tanh^2u_N,\qquad u_N=\frac12\ln\frac{n_s}{n_0}+N\ln\rho. \tag{15}$$

Each pair adds the same amount $\ln\rho$ to $u_N$. For $Y_N>n_0$ the coefficient $r$ is negative, so the reflected electric field at the front surface is opposite in phase to the incident one.

## 6. Proof that this reflectance is the peak

We add one premise.

**P5 (order of the indices).** $N\ge1$, $n_H>n_0$ and $n_s\ge n_L$.

The claim is that, with the index sequence of P4 and under P5, no choice of the $2N$ phase thicknesses gives a reflectance greater than $R_N$. The proof follows the local reflection coefficient from the substrate to the ambient and bounds its growth.

**Local reflection coefficient.** In any medium let $\Gamma(z)$ be the ratio of the backward to the forward term of $E$ in (3). Then

$$\Gamma=\frac{b}{a}\,e^{-2ik_0nz},\qquad \frac hE=n\,\frac{1-\Gamma}{1+\Gamma}. \tag{16}$$

The flux is positive in the substrate and has the same value in all media, so (4) gives $|a|>|b|$ and hence $|\Gamma|<1$. The quantity $w=\operatorname{artanh}|\Gamma|$ is therefore finite. In the substrate $\Gamma=0$ and $w=0$. In the ambient at the front surface $\Gamma=r$.

**Crossing a layer.** Going from the back of a layer to its front lowers $z$ by $d$. By (16) this multiplies $\Gamma$ by $e^{2i\delta}$. The modulus of $\Gamma$, and with it $w$, stays the same whatever the thickness.

**Crossing an interface.** Let $n'$ and $\Gamma'$ be the values just behind an interface, and $n$ and $\Gamma$ those just in front of it. Continuity of $h/E$ requires

$$n\,\frac{1-\Gamma}{1+\Gamma}=n'\,\frac{1-\Gamma'}{1+\Gamma'}.$$

Solving for $\Gamma$ and dividing numerator and denominator by $n+n'$,

$$\Gamma=\frac{n(1+\Gamma')-n'(1-\Gamma')}{n(1+\Gamma')+n'(1-\Gamma')}=\frac{f+\Gamma'}{1+f\Gamma'},\qquad f=\frac{n-n'}{n+n'}. \tag{17}$$

Here $f$ is the Fresnel coefficient of the single interface. It is real, and $|f|<1$. In the difference $|1+f\Gamma'|^2-|f+\Gamma'|^2$ the terms $2f\operatorname{Re}\Gamma'$ cancel and leave $(1-f^2)(1-|\Gamma'|^2)$. With the triangle inequality $|1+f\Gamma'|\le1+|f||\Gamma'|$ it follows that

$$1-|\Gamma|^2=\frac{(1-f^2)(1-|\Gamma'|^2)}{|1+f\Gamma'|^2}\ge\frac{(1-f^2)(1-|\Gamma'|^2)}{(1+|f||\Gamma'|)^2}=1-\left(\frac{|f|+|\Gamma'|}{1+|f||\Gamma'|}\right)^2 .$$

Thus $|\Gamma|\le(|f|+|\Gamma'|)/(1+|f||\Gamma'|)$. By the addition theorem of the hyperbolic tangent, the right side equals $\tanh(\operatorname{artanh}|f|+w')$, where $w'=\operatorname{artanh}|\Gamma'|$. The function $\tanh$ is increasing, and $(1+|f|)/(1-|f|)$ is the larger of the two indices divided by the smaller. Hence

$$w\le w'+\operatorname{artanh}|f|=w'+\frac12\left|\ln\frac{n}{n'}\right|. \tag{18}$$

Equality holds when $f\Gamma'$ is real and not negative, since the triangle inequality then becomes an equality.

**Summing over the interfaces.** The stack has $2N+1$ interfaces. One separates the ambient from the first high-index layer, $2N-1$ separate a high-index from a low-index layer, and one separates the last low-index layer from the substrate. Premise P5 and $\rho>1$ fix the signs of the logarithms in (18). Starting from $w=0$ in the substrate and adding the contributions,

$$\operatorname{artanh}|r|\le\frac12\ln\frac{n_H}{n_0}+\frac{2N-1}{2}\ln\rho+\frac12\ln\frac{n_s}{n_L}. \tag{19}$$

The first and last terms combine to $\tfrac12\ln(n_s/n_0)+\tfrac12\ln\rho$. The right side of (19) is therefore $\tfrac12\ln(n_s/n_0)+N\ln\rho$, which is $u_N$ of (15). Taking the hyperbolic tangent and squaring,

$$R\le\tanh^2u_N=R_N. \tag{20}$$

The quarter-wave design reaches this bound, so $R_N$ is the maximum over all layer thicknesses at $\lambda_0$. If the indices are also taken to be independent of wavelength, a change of $\lambda$ changes the phase thicknesses and nothing else. Then (20) shows that $R_N$ is the maximum of the spectrum $R(\lambda)$ as well.

**Why quarter waves reach the bound.** A quarter-wave layer multiplies $\Gamma$ by $e^{i\pi}=-1$. At the substrate $f\le0$, so $\Gamma\le0$ at the back of the last low-index layer and $\Gamma\ge0$ at its front. The next interface has the high index in front, so $f>0$ and $f\Gamma'\ge0$. By (17), $\Gamma$ is positive at the back of the high-index layer, and it is negative at its front. There it meets an interface with the low index or the ambient in front, for which $f<0$, so that again $f\Gamma'\ge0$. The pattern repeats in each pair. The sign reversal across each layer matches the alternation of the Fresnel coefficients, and (18) is an equality at every interface.

**The role of the condition on the substrate.** Suppose instead that $n_s<n_L$, with $Y_N\ge n_0$, and give the last low-index layer zero thickness. By (13) the high-index layer on the substrate produces the admittance $n_H^2/n_s$, and the other $N-1$ pairs multiply it by $\rho^{2N-2}$. The result is $Y_N(n_L/n_s)^2$, which is greater than $Y_N$. For real $Y\ge n_0$ the reflectance (10) increases with $Y$, so this stack reflects more than $R_N$. The condition $n_s\ge n_L$ is therefore needed for (20), whereas (14) holds without it.

## 7. Consequences

**Transmittance.** From $T=1-R$ and (14),

$$T_N=\frac{4n_0Y_N}{(n_0+Y_N)^2}=\frac{4n_0}{n_s}\,\frac{\rho^{-2N}}{(1+n_0/Y_N)^2}. \tag{21}$$

Since $Y_N$ grows without bound as $N\to\infty$, the transmittance tends to zero and $R_N$ tends to 1. For finite $N$ the transmittance is positive, so $R_N<1$. Adding one pair replaces $Y_N$ by $\rho^2Y_N$ and changes the transmittance by the factor

$$\frac{T_{N+1}}{T_N}=\frac{1}{\rho^2}\left[\frac{1+n_0/Y_N}{1+n_0/(\rho^2Y_N)}\right]^2\;\longrightarrow\;\left(\frac{n_L}{n_H}\right)^2\quad(N\to\infty). \tag{22}$$

**Number of pairs.** Let $n_s\ge n_0$, so that $u_N\ge0$ and $R_N$ increases with $N$. A target reflectance $R_*$ between 0 and 1 is reached when $u_N\ge\operatorname{artanh}\sqrt{R_*}$. Inserting $u_N$ from (15) and writing the inverse hyperbolic tangent as a logarithm gives

$$N\ge N_*=\frac{1}{2\ln\rho}\,\ln\left[\frac{n_0}{n_s}\,\frac{1+\sqrt{R_*}}{1-\sqrt{R_*}}\right]. \tag{23}$$

The required number of pairs is the smallest non-negative integer that satisfies this inequality.

**Reversed order.** If the low-index layer of each pair faces the ambient, the two factors in (11) are exchanged, which replaces $\rho$ by $1/\rho$. The admittance becomes $n_s\rho^{-2N}$, and

$$R_N^{\mathrm{rev}}=\tanh^2\left(N\ln\rho-\frac12\ln\frac{n_s}{n_0}\right). \tag{24}$$

For $n_s>n_0$ and $N\ge1$, both $N\ln\rho$ and $\tfrac12\ln(n_s/n_0)$ are positive. The modulus of their difference is then smaller than their sum $u_N$, so $R_N^{\mathrm{rev}}<R_N$.

## 8. Numerical illustration

The mirror is to reach $R_*$ = 0.999 at $\lambda_0$ = 248 nm. We model it with lossless media and assumed, wavelength-independent indices: $n_H$ = 2.2 for the HfO₂ layers, $n_L$ = 1.48 for the SiO₂ layers, $n_s$ = 1.51 for the fused-silica substrate and $n_0$ = 1 for the ambient. All the numbers below are results of this model. The assumed indices satisfy P5 and $n_s>n_0$.

**Layer thicknesses.** Equation (1) gives $d_H=\lambda_0/(4n_H)$ = 28.2 nm and $d_L=\lambda_0/(4n_L)$ = 41.9 nm.

**Number of pairs.** The index ratio is $\rho$ = 1.4865, with $\ln\rho$ = 0.3964. Equation (23) gives $N_*$ = 9.94, so the mirror needs $N$ = 10 pairs. Their total thickness is $N(d_H+d_L)$ = 701 nm.

**Growth of the reflectance.** Equations (12), (14) and (22) give the following values. The row $N=0$ is the bare substrate.

| $N$ | $Y_N$ | $R_N$ | $T_{N+1}/T_N$ |
|---|---|---|---|
| 0 | 1.51 | 0.04129 | 0.7403 |
| 1 | 3.34 | 0.29031 | 0.5928 |
| 2 | 7.37 | 0.57931 | 0.5181 |
| 4 | 36.0 | 0.89481 | 0.4663 |
| 6 | 175.8 | 0.97750 | 0.4554 |
| 8 | 858 | 0.99535 | 0.4531 |
| 9 | 1896 | 0.99789 | 0.4528 |
| 10 | 4190 | 0.99905 | 0.4527 |

The last column approaches the limit $(n_L/n_H)^2$ = 0.4526. Nine pairs fall short of the target and ten exceed it. Ten pairs in reversed order give, by (24), $R_N^{\mathrm{rev}}$ = 0.99783, which misses the target.

**Check of the peak.** For the ten-pair mirror the three terms of (19) are 0.394 from the front surface, 3.766 from the inner interfaces and 0.010 from the substrate surface. Their sum is 4.170, equal to $u_N$ from (15). With the thicknesses kept fixed, the full matrix product (7) and equation (10) give $R$ = 0.99656 at 230 nm and $R$ = 0.99613 at 270 nm. Both values lie below $R_N$, as (20) requires.

**Result.** At 248 nm the 10 pairs of the model mirror raise the admittance from 1.51 to $Y_N$ = 4190. The transmittance is $T_N$ = 0.095 %, and the peak reflectance is $R_N$ = **99.905 %**.